# Lax-Friedrichs Dissipation and False Facets in Nonconvex Level-Set Etching: a numerical check

```python
"""
Result under test: a Lax-Friedrichs level-set etch front with a nonconvex rate
converges to the viscosity solution when its dissipation alpha bounds |dH/dp|.
For a symmetric V-groove with its bottom on a node, alpha below
    alpha_c = (S(0) - S(p*)) / p*
gives false facets of slope q, where S(0) - alpha*q = S(q), on every grid.

phi < 0: etchant, phi > 0: crystal; z points into the crystal.
phi_t + H(grad phi) = 0, H(p) = |p| R(direction of p).
R = MEAN * (1 + EPS*cos(4 theta)), theta = angle of the normal from z.
S(p) = H(p, 1): vertical etch speed of a plane with slope p.
p*: slope with the smallest S. For phi = z + u(x,t), depth = -u.
Lengths are in um, times in min, speeds and alpha in um/min.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

FAST, SLOW = 1.0, 0.25
MEAN = (FAST + SLOW) / 2
EPS = (FAST - SLOW) / (FAST + SLOW)
WALL = 2.0            # initial slope of the groove walls
T_END = 4.0
STEP_RATIO = 0.1      # dt/dx in min/um
LOW = 0.3             # insufficient dissipation


def hamiltonian(px, pz, mean=MEAN, eps=EPS):
    r2 = px * px + pz * pz + 1e-30
    cos4 = 1 - 8 * (px * pz / r2) ** 2
    return np.sqrt(r2) * mean * (1 + eps * cos4)


def vertical_speed(p, mean=MEAN, eps=EPS):
    return hamiltonian(p, 1.0, mean, eps)


def speed_slope(p, h=1e-5):
    return (vertical_speed(p + h) - vertical_speed(p - h)) / (2 * h)


def largest_gradient(mean=MEAN, eps=EPS):
    angle = np.linspace(0, 2 * np.pi, 7201)
    px, pz, h = np.sin(angle), np.cos(angle), 1e-5
    g = (hamiltonian(px + h, pz, mean, eps)
         - hamiltonian(px - h, pz, mean, eps)) / (2 * h)
    return np.max(np.abs(g))


def slow_slope(mean=MEAN, eps=EPS):
    return minimize_scalar(lambda p: vertical_speed(p, mean, eps),
                           bounds=(0.4, 1.6), method="bounded",
                           options={"xatol": 1e-10}).x


def threshold(mean=MEAN, eps=EPS):
    p = slow_slope(mean, eps)
    return (vertical_speed(0.0, mean, eps) - vertical_speed(p, mean, eps)) / p


def false_slope(alpha, mean=MEAN, eps=EPS):
    def balance(q):
        return (vertical_speed(0.0, mean, eps) - alpha * q
                - vertical_speed(q, mean, eps))
    return brentq(balance, slow_slope(mean, eps), WALL)


def advance(u, dx, dt, alpha, eps=EPS):
    p = np.diff(u) / dx
    p = np.concatenate((p[:1], p, p[-1:]))
    return u - dt * (vertical_speed((p[1:] + p[:-1]) / 2, MEAN, eps)
                     - alpha * (p[1:] - p[:-1]) / 2)


def etch_groove(dx, alpha, t_end=T_END, ratio=STEP_RATIO, eps=EPS, offset=0.0):
    """Return x, u and the mean bottom speed over the second half of the run."""
    n = int(round(8.0 / dx))
    x = dx * np.arange(-n, n + 1)
    u = WALL * np.abs(x - offset * dx)
    steps = 2 * int(np.ceil(t_end / (2 * ratio * dx) - 1e-9))
    dt = t_end / steps
    half_depth = 0.0
    for k in range(steps):
        if k == steps // 2:
            half_depth = -u.min()
        u = advance(u, dx, dt, alpha, eps)
    return x, u, (-u.min() - half_depth) / (t_end / 2)


def hopf_groove(x, t):
    p = np.linspace(-WALL, WALL, 4001)
    cost = t * vertical_speed(p)
    return np.array([np.max(p * xi - cost) for xi in x])


def evolve_level_set(phi, dx, alpha_x, alpha_z, t_end, ratio):
    steps = int(np.ceil(t_end / (ratio * dx) - 1e-9))
    dt = t_end / steps
    for _ in range(steps):
        px = np.diff(phi, axis=0) / dx
        px = np.concatenate((px[:1], px, px[-1:]), axis=0)
        pz = np.diff(phi, axis=1) / dx
        pz = np.concatenate((pz[:, :1], pz, pz[:, -1:]), axis=1)
        h = hamiltonian((px[1:] + px[:-1]) / 2, (pz[:, 1:] + pz[:, :-1]) / 2)
        h -= alpha_x * (px[1:] - px[:-1]) / 2
        h -= alpha_z * (pz[:, 1:] - pz[:, :-1]) / 2
        phi = phi - dt * h
    return phi


# Curvature of S against R + R'' with the derivative of the rate law.
for angle in np.radians([5.0, 15.0, 30.0, 50.0]):
    p, h = np.tan(angle), 1e-3
    numeric = (vertical_speed(p + h) - 2 * vertical_speed(p)
               + vertical_speed(p - h)) / h**2
    formula = MEAN * (1 - 15 * EPS * np.cos(4 * angle)) * np.cos(angle)**3
    assert abs(numeric - formula) < 1e-3
band_edge = np.degrees(np.arccos(1 / (15 * EPS)) / 4)

p_star = slow_slope()
s_star = vertical_speed(p_star)
alpha_c = threshold()
bound = largest_gradient()
SAFE = 1.02 * bound
q_low = false_slope(LOW)
s_low = vertical_speed(q_low)
assert LOW < alpha_c < bound


# A monotone update keeps ordered fronts ordered.
def worst_order(alpha):
    dx, worst = 0.025, np.inf
    x = dx * np.arange(11)
    for slope in np.linspace(-WALL, WALL, 81):
        lower = slope * x
        upper = lower.copy()
        upper[5] += 1e-3 * dx
        gap = (advance(upper, dx, STEP_RATIO * dx, alpha)
               - advance(lower, dx, STEP_RATIO * dx, alpha))
        worst = min(worst, gap.min() / (1e-3 * dx))
    return worst


order_low, order_safe = worst_order(LOW), worst_order(SAFE)
assert order_low < -1e-3 and order_safe > -1e-9

# The two-dimensional level-set solver and the groove solver must agree.
x, u, _ = etch_groove(0.1, LOW, t_end=1.0)
z = 0.1 * np.arange(-10, 31)
phi = z[None, :] + WALL * np.abs(x)[:, None]
phi = evolve_level_set(phi, 0.1, LOW, 0.7, 1.0, STEP_RATIO)
reduction_gap = np.max(np.abs(phi - z[None, :] - u[:, None]))
assert reduction_gap < 1e-8

# Refinement against the Hopf formula.
spacings = [0.05, 0.025, 0.0125]
errors = {LOW: [], SAFE: []}
finest = {}
for dx in spacings:
    for alpha in (LOW, SAFE):
        x, u, speed = etch_groove(dx, alpha)
        exact = hopf_groove(x, T_END)
        inside = np.abs(x) < 6
        errors[alpha].append(np.max(np.abs(u - exact)[inside]))
        finest[alpha] = (x, u, speed, exact)
for k in (0, 1):
    assert errors[SAFE][k + 1] < 0.8 * errors[SAFE][k]
    assert errors[LOW][k + 1] > 0.9 * errors[LOW][k]
excess = (s_low - s_star) * T_END
assert abs(errors[LOW][-1] - excess) < 0.05 * excess

# Orientation and width of the false facet.
x, u, speed_low, exact = finest[LOW]
middle = (x[1:] + x[:-1]) / 2
slope_low = np.diff(u) / np.diff(x)
slope_exact = np.diff(exact) / np.diff(x)
slope_safe = np.diff(finest[SAFE][1]) / np.diff(x)
width = speed_slope(q_low) * T_END
probe = np.argmin(np.abs(middle - width / 2))
right = middle > 0
leaves = right & (np.abs(slope_low - q_low) > 0.03)
measured_width = middle[leaves][0]
assert abs(slope_low[probe] - q_low) < 0.01
assert abs(measured_width - width) < 0.15 * width
assert abs(slope_exact[right][0] - p_star) < 0.01
assert abs(speed_low - s_low) < 3e-3

# Law for the false speed, its threshold, and controls on its cause.
sweep = []
for alpha in (0.3, 0.45, 0.6):
    predicted = vertical_speed(false_slope(alpha))
    measured = etch_groove(0.025, alpha)[2]
    assert abs(measured - predicted) < 3e-3
    sweep.append((alpha, predicted, measured))
speed_between = etch_groove(0.025, 0.8)[2]
assert alpha_c < 0.8 < bound and abs(speed_between - s_star) < 0.01
speed_half_step = etch_groove(0.025, LOW, ratio=STEP_RATIO / 2)[2]
assert abs(speed_half_step - s_low) < 3e-3
speed_convex = etch_groove(0.025, LOW, eps=0.0)[2]
assert abs(speed_convex - MEAN) < 0.01
speed_offset = etch_groove(0.025, LOW, offset=0.3)[2]
assert speed_offset > s_star + 0.01

# Closed cavity: full two-dimensional fronts against the Hopf formula.
R0, T_CAVITY = 1.0, 1.0
angles = np.linspace(0, 2 * np.pi, 1441)
rates = MEAN * (1 + EPS * np.cos(4 * angles))
tilt = np.linspace(-1.4, 1.4, 20001)
corner_exact = np.min((R0 + T_CAVITY * MEAN * (1 + EPS * np.cos(4 * tilt)))
                      / np.cos(tilt))


def corner_depth(phi, axis):
    column = phi[len(axis) // 2]
    k = np.where(column < 0)[0][-1]
    return axis[k] - column[k] * (axis[k + 1] - axis[k]) / (
        column[k + 1] - column[k])


cavity_errors, corner_safe, corner_low = [], [], []
for dx in (0.05, 0.025):
    n = int(round(3.0 / dx))
    axis = dx * np.arange(-n, n + 1)
    gx, gz = np.meshgrid(axis, axis, indexing="ij")
    start = np.hypot(gx, gz) - R0
    exact2 = np.zeros_like(start)
    for a, r in zip(angles, rates):
        np.maximum(exact2, np.sin(a) * gx + np.cos(a) * gz - T_CAVITY * r,
                   out=exact2)
    exact2 -= R0
    near = np.abs(exact2) < 0.3
    safe2 = evolve_level_set(start, dx, SAFE, SAFE, T_CAVITY, 0.45 / SAFE)
    low2 = evolve_level_set(start, dx, LOW, LOW, T_CAVITY, 0.05)
    cavity_errors.append(np.max(np.abs(safe2 - exact2)[near]))
    corner_safe.append(corner_depth(safe2, axis))
    corner_low.append(corner_depth(low2, axis))
assert cavity_errors[1] < 0.8 * cavity_errors[0]
assert min(corner_low) > corner_exact + 0.04

# Rough sizes of neglected effects.
TEMP, BARRIER = 353.0, 0.6            # K, eV
SITES, TENSION = 5e28, 1.0            # atoms/m^3, J/m^2
DIFFUSION, LAYER, MOLAR = 3e-9, 50e-6, 5.0   # m^2/s, m, mol/L
USED = 2.0                            # reactant ions per removed atom
demand = USED * SITES * FAST * 1e-6 / 60
supply = DIFFUSION * MOLAR * 1e3 * const.N_A / LAYER
depletion = demand / supply
per_kelvin = BARRIER * const.e / (const.k * TEMP**2)
capillary = TENSION / (SITES * const.k * TEMP) * 1e9
eps100 = 99 / 101
mean100 = FAST / (1 + eps100)

print(f"fast, slow rate: {FAST:.2f}, {SLOW:.2f} um/min")
print(f"mean rate, eps: {MEAN:.3f} um/min, {EPS:.2f}")
print(f"wall slope, etch time: {WALL:.1f}, {T_END:.1f} min")
print(f"dt/dx in groove runs: {STEP_RATIO:.2f} min/um")
print(f"nonconvex for |theta| below: {band_edge:.2f} deg")
print(f"p*, its angle: {p_star:.4f}, {np.degrees(np.arctan(p_star)):.2f} deg")
print(f"S(0), S(p*): {vertical_speed(0.0):.4f}, {s_star:.4f} um/min")
print(f"S(wall): {vertical_speed(WALL):.4f} um/min")
print(f"groove threshold alpha_c: {alpha_c:.4f} um/min")
print(f"monotone bound max|dH/dp|: {bound:.4f} um/min")
print(f"low, sufficient alpha: {LOW:.3f}, {SAFE:.4f} um/min")
print(f"smallest interior update weight, low alpha: {order_low:.4f}")
print(f"smallest interior update weight, sufficient: {order_safe:.4f}")
print(f"2D minus 1D front, largest: {reduction_gap:.1e} um")
print(f"false slope q, angle: {q_low:.4f}, "
      f"{np.degrees(np.arctan(q_low)):.2f} deg")
print(f"S(q) predicted, measured: {s_low:.4f}, {speed_low:.4f} um/min")
print(f"S'(q): {speed_slope(q_low):.4f} um/min")
print(f"facet half-width predicted: {width:.3f} um")
print(f"facet half-width measured: {measured_width:.3f} um")
print(f"facet slope measured at x={middle[probe]:.3f} um: "
      f"{slope_low[probe]:.4f}")
print(f"same x, Hopf / sufficient: {slope_exact[probe]:.4f} / "
      f"{slope_safe[probe]:.4f}")
print(f"bottom depth gained, Hopf: {-exact.min():.4f} um")
print(f"bottom depth gained, low alpha: {-u.min():.4f} um")
print(f"bottom depth gained, sufficient: {-finest[SAFE][1].min():.4f} um")
print(f"predicted excess depth: {excess:.4f} um")
for k, dx in enumerate(spacings):
    print(f"dx={dx:.4f} um, max error low / sufficient: "
          f"{errors[LOW][k]:.4f} / {errors[SAFE][k]:.4f} um")
for alpha, predicted, measured in sweep:
    print(f"alpha={alpha:.2f} um/min, speed predicted / run: "
          f"{predicted:.4f} / {measured:.4f} um/min")
print(f"speed at alpha=0.80 um/min: {speed_between:.4f} um/min")
print(f"low alpha, half time step: {speed_half_step:.4f} um/min")
print(f"low alpha, isotropic rate: {speed_convex:.4f} um/min")
print(f"low alpha, bottom 0.3 dx off node: {speed_offset:.4f} um/min")
print(f"cavity radius, time: {R0:.1f} um, {T_CAVITY:.1f} min")
print(f"cavity corner, Hopf: {corner_exact:.4f} um")
for k, dx in enumerate((0.05, 0.025)):
    print(f"cavity dx={dx:.3f} um, corner low / sufficient: "
          f"{corner_low[k]:.4f} / {corner_safe[k]:.4f} um")
print(f"cavity phi error, two grids: {cavity_errors[0]:.4f}, "
      f"{cavity_errors[1]:.4f} um")
print(f"rough T, barrier: {TEMP:.0f} K, {BARRIER:.1f} eV")
print(f"rough sites, tension: {SITES:.0e} /m^3, {TENSION:.1f} J/m^2")
print(f"rough D, layer: {DIFFUSION:.0e} m^2/s, {LAYER*1e6:.0f} um")
print(f"rough reactant, ions per atom: {MOLAR:.0f} mol/L, {USED:.0f}")
print(f"reactant demand/diffusive supply: {100*depletion:.2f} %")
print(f"rate change per kelvin: {100*per_kelvin:.1f} %")
print(f"capillary length: {capillary:.1f} nm")
print(f"false bottom-speed excess: {100*(s_low/s_star-1):.1f} %")
print(f"ratio 100: alpha_c, bound: {threshold(mean100, eps100):.3f}, "
      f"{largest_gradient(mean100, eps100):.3f} um/min")
print(f"ratio 100: p*, q at low alpha: {slow_slope(mean100, eps100):.3f}, "
      f"{false_slope(LOW, mean100, eps100):.3f}")
print("OK")
```

It prints:

```
fast, slow rate: 1.00, 0.25 um/min
mean rate, eps: 0.625 um/min, 0.60
wall slope, etch time: 2.0, 4.0 min
dt/dx in groove runs: 0.10 min/um
nonconvex for |theta| below: 20.91 deg
p*, its angle: 0.9242, 42.74 deg
S(0), S(p*): 1.0000, 0.3467 um/min
S(wall): 1.1628 um/min
groove threshold alpha_c: 0.7069 um/min
monotone bound max|dH/dp|: 1.1547 um/min
low, sufficient alpha: 0.300, 1.1778 um/min
smallest interior update weight, low alpha: -0.0426
smallest interior update weight, sufficient: 0.0000
2D minus 1D front, largest: 8.7e-15 um
false slope q, angle: 1.4128, 54.71 deg
S(q) predicted, measured: 0.5762, 0.5762 um/min
S'(q): 0.8151 um/min
facet half-width predicted: 3.260 um
facet half-width measured: 3.319 um
facet slope measured at x=1.631 um: 1.4128
same x, Hopf / sufficient: 1.1145 / 1.1148
bottom depth gained, Hopf: 1.3869 um
bottom depth gained, low alpha: 2.3035 um
bottom depth gained, sufficient: 1.3243 um
predicted excess depth: 0.9177 um
dx=0.0500 um, max error low / sufficient: 0.9130 / 0.1998 um
dx=0.0250 um, max error low / sufficient: 0.9154 / 0.1127 um
dx=0.0125 um, max error low / sufficient: 0.9165 / 0.0627 um
alpha=0.30 um/min, speed predicted / run: 0.5762 / 0.5762 um/min
alpha=0.45 um/min, speed predicted / run: 0.4462 / 0.4462 um/min
alpha=0.60 um/min, speed predicted / run: 0.3667 / 0.3667 um/min
speed at alpha=0.80 um/min: 0.3428 um/min
low alpha, half time step: 0.5762 um/min
low alpha, isotropic rate: 0.6229 um/min
low alpha, bottom 0.3 dx off node: 0.5762 um/min
cavity radius, time: 1.0 um, 1.0 min
cavity corner, Hopf: 1.6330 um
cavity dx=0.050 um, corner low / sufficient: 1.7090 / 1.6097 um
cavity dx=0.025 um, corner low / sufficient: 1.6998 / 1.6215 um
cavity phi error, two grids: 0.0236, 0.0119 um
rough T, barrier: 353 K, 0.6 eV
rough sites, tension: 5e+28 /m^3, 1.0 J/m^2
rough D, layer: 3e-09 m^2/s, 50 um
rough reactant, ions per atom: 5 mol/L, 2
reactant demand/diffusive supply: 0.92 %
rate change per kelvin: 5.6 %
capillary length: 4.1 nm
false bottom-speed excess: 66.2 %
ratio 100: alpha_c, bound: 0.988, 1.640 um/min
ratio 100: p*, q at low alpha: 0.997, 1.707
OK
```
